Lecturer: Take a crystal with N sites, each holding one atom of Mo or Ta. Put σ_i = +1 if site i holds Ta and σ_i = −1 if it holds Mo. If x is the Ta fraction, the mean of the σ_i is

  s = (1/N) Σ_i σ_i = x − (1 − x) = 2x − 1.

The premise is that the energy is a function of the occupations alone. Then it can be written as

  E = Σ_β J_β σ_β,  σ_β = Π_{i∈β} σ_i.  (1)

Here β runs over all subsets of the sites, each taken once, and the empty set ∅ has σ_∅ = 1. The J_β are the concentration-independent interactions: one fixed set of numbers for all arrangements and all compositions.

Student: That looks too generous. Why should an arbitrary energy fit a sum of products?

Lecturer: Count and check independence. There are 2^N arrangements and 2^N subsets. Multiply σ_α by σ_β and sum over all arrangements. Since σ_i² = 1, the sites shared by α and β drop out, and the product runs over the sites that lie in exactly one of the two. If α ≠ β there is at least one such site, and summing over its values +1 and −1 gives zero. If α = β the sum is 2^N. So the 2^N products are mutually orthogonal, hence linearly independent, and they span the 2^N-dimensional space of functions of the occupations. The J_β exist and are unique.

Student: Then everything is constant. Where can a concentration-dependent interaction come from?

Lecturer: From measuring each occupation relative to a mean value. Write

  σ_i = s + δ_i.

For a cluster β, multiply out the brackets. From each site of β you pick either δ_i or s. Let α be the set of sites where you picked δ_i. The remaining |β| − |α| sites each give a factor s, so

  σ_β = Π_{i∈β} (s + δ_i) = Σ_{α⊆β} s^(|β|−|α|) δ_α,  δ_α = Π_{i∈α} δ_i,  (2)

where |β| is the number of sites in β, δ_∅ = 1, and s^0 = 1 even at s = 0. Insert this in (1). The double sum runs over all pairs with α ⊆ β. It is finite, so you may do the sum over β first:

  E = Σ_α J_α(s) δ_α,  (3)
  J_α(s) = Σ_{β⊇α} J_β s^(|β|−|α|).  (4)

That is the relation. The concentration-dependent interaction of a cluster collects the constant interactions of all clusters that contain it, itself included, with one factor s for each extra site.

Student: Show me one case in which I can see every term.

Lecturer: Three sites, and the point cluster {1}. The sets containing site 1 are {1}, {1,2}, {1,3} and {1,2,3}. So

  J_1(s) = J_1 + (J_12 + J_13) s + J_123 s².

Student: Could I lose information this way? Suppose someone gives me the J_α(s) at one value of s and nothing else.

Lecturer: If you have them for all clusters, nothing is lost. Write δ_i = −s + σ_i and repeat the expansion with the roles exchanged:

  J_α = Σ_{β⊇α} J_β(s) (−s)^(|β|−|α|).  (5)

Comparing coefficients of σ_α is allowed because those coefficients are unique. At s = 0, that is x = 1/2, both sets coincide.

Student: In (3) you never used that s is the composition. Any number would do.

Lecturer: Correct. Equation (3) holds for every arrangement and every fixed number s. Choosing s as the composition of the arrangement adds two properties:

  Σ_i δ_i = Σ_i σ_i − N s = 0,  (6)
  Σ_i δ_i² = Σ_i (1 − 2σ_i s + s²) = N (1 − s²).  (7)

By (6), if all sites are equivalent, so that J_i(s) is the same for each, the point terms in (3) add up to zero.

Student: So far the dependence on s is a change of origin. Suppose instead that a theory hands me an energy with the composition written into it, say a term N g s² with a constant g. Now s is a property of the arrangement. Doesn't that break (1), whose coefficients must be constants?

Lecturer: No, because s is itself a function of the occupations. Replace it by its definition:

  N g s² = (g/N) (Σ_i σ_i)² = (g/N) (Σ_i σ_i² + 2 Σ_{i<j} σ_i σ_j).

With σ_i² = 1 the first sum is N, and therefore

  N g s² = g + (2/N) g Σ_{i<j} σ_i σ_j.  (8)

Read off the constant interactions: J_∅ = g, and J_ij = (2/N) g for every pair of sites, however far apart. The pair interaction is of order 1/N and has infinite range.

Student: Then let N grow. Each coupling goes to zero, so the term ought to disappear.

Lecturer: Each coupling goes to zero, but there are N(N − 1)/2 pairs. The left side of (8) shows the total: N g s², proportional to N at fixed s. If you keep the pairs up to a fixed distance, their number grows as N, their total contribution stays bounded, and the part proportional to N is lost.

Student: Every site is coupled to N − 1 others. How can such a thing leave the order alone?

Lecturer: Look at the pair sum in (8):

  Σ_{i<j} σ_i σ_j = (N² s² − N)/2.

It contains N and s and nothing else. Exchange a Mo atom with a Ta atom anywhere: s stays the same, so the sum stays the same. At fixed composition the term adds one constant to the energy of every arrangement. At temperature T each Boltzmann weight is multiplied by the same factor exp(−N g s²/kT), which cancels on normalisation. So the ground-state arrangements and the probabilities of all arrangements at that composition are unchanged.

Student: I want to see that this agrees with your first relation. Put the couplings of (8) into (4).

Lecturer: A pair is contained in no larger cluster with a coupling, a site lies in N − 1 pairs, and the empty set lies in everything:

  J_ij(s) = (2/N) g,
  J_i(s) = (2/N) (N − 1) g s,
  J_∅(s) = g + g (N − 1) s².

The point terms vanish by (6). For the pairs, square (6) and use (7):

  0 = Σ_i δ_i² + 2 Σ_{i<j} δ_i δ_j, so Σ_{i<j} δ_i δ_j = −N (1 − s²)/2.

Adding up, E = g + g (N − 1) s² − g (1 − s²) = N g s², as it must be. In this form the part that grows with N sits in J_∅(s), while all pairs together contribute −g (1 − s²), which does not grow with N.

Student: Then may I drop every interaction whose strength depends on the composition, as long as I stay at fixed x?

Lecturer: No. What made the term harmless is that it depends on s and on nothing else. Take c s Σ_<ij> σ_i σ_j, with a constant c and the sum over nearest-neighbour pairs. Replace s by (1/N) Σ_k σ_k. When k is i or j, σ_k σ_i σ_j reduces to a single σ. Otherwise it is a triplet:

  c s Σ_<ij> σ_i σ_j = (c/N) Σ_<ij> (σ_i + σ_j) + (c/N) Σ_<ij> Σ_{k≠i,j} σ_i σ_j σ_k.

These are again constant couplings of order 1/N, now with the third site anywhere in the crystal. But at fixed s the left side is a nearest-neighbour pair interaction of strength c s, and its value depends on which atoms are neighbours. The factor 1/N by itself does not decide the matter.

Student: Give me a physical source for the harmless term, in Mo-Ta if you can.

Lecturer: Use a model in which all sites share one volume per atom, v, which adjusts freely. A Ta site would prefer the volume v_0 + Δ/2 and a Mo site v_0 − Δ/2, so site i prefers v_0 + (Δ/2) σ_i. Both species get the same bulk modulus B and the same reference volume Ω. A relative volume change θ costs the energy density Bθ²/2, so with θ = (v − v_i)/Ω in the volume Ω,

  U = (1/2)(B/Ω) Σ_i (v − v_i)²,  v_i = v_0 + (Δ/2) σ_i.

Setting dU/dv = 0 gives the mean of the preferred volumes, v = v_0 + (Δ/2) s, and this is a minimum because U is a parabola in v that opens upwards. What remains at each site is v − v_i = −(Δ/2) δ_i. With (7),

  U = K Σ_i δ_i² = N K (1 − s²),  K = (1/8) BΔ²/Ω.  (9)

This is a constant N K plus the quadratic term with g = −K. By (8) its pair coupling is −(2/N) K.

Student: A negative coupling favours like pairs. That should drive Mo and Ta apart, and you told me it does nothing.

Lecturer: It does nothing while the atoms stay in one crystal with one common volume. Now cut the system into two separate crystals, each with its own volume. Let a fraction f of the sites have mean s_1 and the rest s_2, with s = f s_1 + (1 − f) s_2. Apply (9) to each crystal. The energy per site changes by

  −K [f s_1² + (1 − f) s_2² − s²] = −K f (1 − f) (s_1 − s_2)².

For K > 0 this is negative whenever both crystals are present and s_1 ≠ s_2. So the term favours separate crystals of different composition, because each crystal can then take the mean preferred volume of its own atoms. For pure Mo beside pure Ta the change is −K (1 − s²): the whole of (9) is recovered.

Student: Now numbers, with some real ordering interaction beside it. Otherwise there is nothing for the term to leave alone.

Lecturer: Take a bcc crystal of 10 × 10 × 10 cubic cells with periodic boundaries, so N = 2000 sites, and x = 0.25, which means s = −1/2. Besides (9), let the model have an assumed nearest-neighbour pair interaction J_p = 10 meV and an assumed triplet interaction J_t = 0.5 meV. The triplets are the triangles made of two second neighbours and one nearest neighbour common to both.

First apply (4) to J_p and J_t alone. A second-neighbour pair is a cube edge. The four cubes that meet at the edge have their centres at the common nearest neighbours, so the pair lies in four triangles. A nearest-neighbour pair is a corner and a centre. The third site is one of the three corners of that cube joined to the first corner by an edge, or one of the three corresponding centres, which makes six triangles. Hence

  nearest neighbours: J_p(s) = J_p + 6 J_t s = 8.50 meV,
  second neighbours: J_2(s) = 4 J_t s = −1.00 meV.

Student: There was no second-neighbour interaction in your list.

Lecturer: Apart from the volume term, there is none among the constants. The interaction 4 J_t s appears because the triplets contain second-neighbour pairs.

Now choose an ordered arrangement. Colour the cube corners alternately A and B, so that corners joined by an edge differ, and colour the centres alternately C and D in the same way. Each colour holds N/4 sites. Put Ta on A and Mo on B, C and D. An A site has four C and four D sites as nearest neighbours, and so has a B site. All second neighbours of A are B, and all those of C are D. Around a second-neighbour pair, the four common neighbours are two of each colour. If A, B, C, D also denote the values of σ on the four colours, the energy per site from J_p and J_t is

  e = J_p (A + B)(C + D) + 3 J_t [AB (C + D) + CD (A + B)].  (10)

The factor 3 arises because there are (N/4) · 6 = (3/2) N pairs AB, each with two C and two D, and likewise for CD. With A = 1 and B = C = D = −1 this gives e = 6 J_t.

Student: Ordered compared with what?

Lecturer: With a random arrangement of the same composition, for large N. Fixing the atoms on a few sites then leaves the composition of the rest unchanged in the limit, so the occupations of a finite cluster become independent, each with mean s. There are four nearest-neighbour pairs and, from (10), twelve triangles per site. The random energy per site is therefore 4 J_p s² + 12 J_t s³ = J_p − (3/2) J_t. The ordering energy per site is

  6 J_t − J_p + (3/2) J_t = −J_p + (15/2) J_t = −6.25 meV.

Student: Do the concentration-dependent interactions give the same?

Lecturer: In the random case the averages of the δ products over pairs and triangles vanish in this limit. In the ordered case δ = 3/2 on A and −1/2 elsewhere. Summed per site, the δ products give −1 for nearest neighbours, −3/4 for second neighbours and 3 for the triangles. So the ordering energy is

  −J_p(s) − (3/4) J_2(s) + 3 J_t = −6.25 meV,

the same number.

Student: And the volume term?

Lecturer: For a cubic crystal stretched by ε along all three axes, the energy density is (3/2)(C11 + 2C12) ε². The relative volume change is 3ε to first order, so comparison with B(3ε)²/2 gives B = (C11 + 2C12)/3. Compiled room-temperature values listed by D. N. Blaschke are C11 = 463.7 GPa and C12 = 157.8 GPa for bcc Mo, and C11 = 260.2 GPa and C12 = 154.4 GPa for bcc Ta. They give B = 260 GPa and 190 GPa. The model's common modulus is assumed to be their mean, 225 GPa. With an assumed reference volume Ω = 17 Å³ and an assumed volume difference Δ = 2 Å³,

  K = (1/8) BΔ²/Ω = 41.3 meV,
  energy per site: K (1 − s²) = 30.9 meV,
  coupling of each pair: −(2/N) K = −0.0413 meV.

Student: So per site the volume term is larger than the ordering energy, although each of its pair couplings is less than a hundredth of J_p.

Lecturer: Yes, in this model. And since the ordered and the random arrangement have the same s, both carry the same K (1 − s²). It cancels in the difference, and the ordering energy remains −6.25 meV per site, whatever the value of K.